**Charge, volume and mode softness in a two-oscillator model of hafnia**

The program examines the ionic permittivity $\Delta\varepsilon=\sum_m S_m/\omega_m^2$, where $S_m$ is the oscillator strength and $\omega_m$ the transverse frequency of mode $m$. It asserts that this mode sum agrees with direct relaxation of the ions in a static field. It also asserts that the total strength equals $(4\pi/V)\sum_i Z_i^2/M_i$, with effective charges $Z_i$, masses $M_i$ and volume $V$ per formula unit. Further assertions cover the number of polar modes, independence of the static response from mass, the absence of any contribution from a nonpolar soft mode, and the sensitivity to the soft spring. The parameters are round model values, not computed or measured hafnia data. For them, the tetragonal in-plane ionic response is 2.77 times the monoclinic one, with factors of 1.22 from charge, 1.05 from volume and 2.18 from softness. The orientation-averaged permittivities are 29.0 for the tetragonal model and 15.8 for the monoclinic model.

## Numerical check

```python
"""Why a tetragonal HfO2 model has a larger permittivity than a monoclinic one.

Result under test: the ionic permittivity is
    delta_eps = sum_m S_m / w_m^2 = (sum_m S_m) * <1/w^2>,
    sum_m S_m = (4 pi / V) sum_i Z_i^2 / M_i,
so that charge (Z), volume (V) and mode softness (<1/w^2>) can be compared.
S_m: oscillator strength, w_m: transverse frequency, M_i: mass.
Coordinates i: cation, oxygen A, oxygen B, all per formula unit.
Springs (kA, kB, kAB): cation-A, cation-B, A-B, at zero macroscopic field.
Hartree atomic units inside; the parameters are round model values.
"""
import itertools
import numpy as np
from scipy import constants as sc

U_TO_ME = sc.physical_constants["atomic mass constant"][0] / sc.m_e
HA_TO_CM = sc.physical_constants["hartree-inverse meter relationship"][0] / 100
MASS_U = np.array([178.5, 16.0, 16.0])
MASS = MASS_U * U_TO_ME
EPS_EL = 5.0

TET = dict(Z=np.array([5.5, -2.5, -3.0]), k=(0.01, 0.08, 0.01), V=220.0)
MON = dict(Z=np.array([5.0, -2.4, -2.6]), k=(0.05, 0.08, 0.01), V=230.0)
AXIAL = dict(Z=np.array([5.0, -2.5, -2.5]), k=(0.06, 0.06, 0.01), V=220.0)


def energy(u_a, u_b, crystal, field):
    """Energy with the cation pinned at zero (allowed by neutrality)."""
    ka, kb, kab = crystal["k"]
    elastic = 0.5 * (ka * u_a**2 + kb * u_b**2 + kab * (u_a - u_b)**2)
    return elastic - field * (crystal["Z"][1] * u_a + crystal["Z"][2] * u_b)


def relax(crystal, field=0.001):
    """Relax in a field using energy differences, exact for a quadratic."""
    unit = np.eye(2)

    def w(v):
        return energy(v[0], v[1], crystal, field)

    grad = np.array([(w(e) - w(-e)) / 2 for e in unit])
    hess = np.array([[(w(a + b) - w(a - b) - w(b - a) + w(-a - b)) / 4
                      for b in unit] for a in unit])
    u = -np.linalg.solve(hess, grad)
    delta = 4 * np.pi * (crystal["Z"][1:] @ u) / (crystal["V"] * field)
    return delta, u / field


def modes(crystal, mass=MASS):
    """Frequencies and strengths of the two optical modes."""
    stiffness = np.zeros((3, 3))
    for k, (i, j) in zip(crystal["k"], ((0, 1), (0, 2), (1, 2))):
        bond = np.zeros(3)
        bond[i], bond[j] = 1, -1
        stiffness += k * np.outer(bond, bond)
    w2, vec = np.linalg.eigh(stiffness / np.sqrt(np.outer(mass, mass)))
    strength = 4 * np.pi / crystal["V"] * ((crystal["Z"] / np.sqrt(mass)) @ vec)**2
    assert abs(w2[0]) < 1e-9 * w2[2] and strength[0] < 1e-9 * strength.sum()
    return np.sqrt(w2[1:]), strength[1:]


def strength_from_charges(crystal):
    return 4 * np.pi / crystal["V"] * np.sum(crystal["Z"]**2 / MASS)


# --- Symmetry of the tetragonal cell, from explicit atomic positions ---
shift = 0.05
atoms = np.array([[0, 0, 0], [.5, .5, .5],
                  [.5, 0, .25 + shift], [.5, 0, .75 + shift],
                  [0, .5, .25 - shift], [0, .5, .75 - shift]])
kind = np.array([0, 0, 1, 1, 1, 1])


def same_site(p, q):
    d = p - q
    return np.all(np.abs(d - np.round(d)) < 1e-8)


proj_x, proj_z, n_ops = np.zeros((18, 18)), np.zeros((18, 18)), 0
for swap in (False, True):
    for signs in itertools.product((1, -1), repeat=3):
        rot = np.diag(signs).astype(float)
        if swap:
            rot = rot[:, [1, 0, 2]]
        for target in (0, 1):
            moved = atoms @ rot.T + atoms[target]
            image = [[j for j in range(6) if kind[j] == kind[i]
                      and same_site(moved[i], atoms[j])] for i in range(6)]
            if all(len(hit) == 1 for hit in image):
                rep = np.zeros((18, 18))
                for i, hit in enumerate(image):
                    j = hit[0]
                    rep[3*j:3*j+3, 3*i:3*i+3] = rot
                proj_x += 2 * rot[0, 0] * rep
                proj_z += rot[2, 2] * rep
                n_ops += 1
assert n_ops == 16
proj_x, proj_z = proj_x / n_ops, proj_z / n_ops
n_x, n_z = round(np.trace(proj_x)) - 1, round(np.trace(proj_z)) - 1
assert np.allclose(proj_x @ proj_x, proj_x) and (n_x, n_z) == (2, 1)

# Height difference between each oxygen and its cation neighbours along x
height = []
for i in range(2, 6):
    cation = [j for j in (0, 1) if abs(atoms[j, 1] - atoms[i, 1]) < 1e-8][0]
    dz = atoms[i, 2] - atoms[cation, 2]
    height.append(abs(dz - round(dz)))
height = np.array(height)
far = [i + 2 for i in range(4) if height[i] > 0.25]
near = [i + 2 for i in range(4) if height[i] < 0.25]
assert len(far) == len(near) == 2
for group in ([0, 1], far, near):
    pattern = np.zeros(18)
    pattern[[3 * i for i in group]] = 1
    assert np.allclose(proj_x @ pattern, pattern)

# Monoclinic cell: three general positions under the four P2_1/c operations
general = np.array([[.28, .04, .21], [.07, .33, .34], [.45, .76, .48]])
mono = np.vstack([general, -general,
                  general * [-1, 1, -1] + [0, .5, .5],
                  general * [1, -1, 1] + [0, .5, .5]])
fixed = sum(same_site(-p, p) for p in mono)
n_mono = (3 * len(mono) + 3 * fixed) // 2 - 3
assert n_mono == 15

# --- Mode sum against relaxation; strength sum against charges ---
results = {}
for name, crystal in (("T in-plane", TET), ("M average", MON), ("T axial", AXIAL)):
    delta, response = relax(crystal)
    freq, strength = modes(crystal)
    assert np.isclose(np.sum(strength / freq**2), delta, rtol=1e-8)
    assert np.isclose(strength.sum(), strength_from_charges(crystal), rtol=1e-8)
    results[name] = (delta, response, freq, strength)
d_t, u_t, w_t, s_t = results["T in-plane"]
d_m, u_m, w_m, s_m = results["M average"]
d_z, _, w_z, s_z = results["T axial"]

# --- Masses change frequencies but not the static response ---
heavy = MASS * np.array([1, 2, 2])
w_heavy, s_heavy = modes(TET, heavy)
assert np.isclose(np.sum(s_heavy / w_heavy**2), d_t, rtol=1e-8)
assert w_heavy[0] < 0.9 * w_t[0]

# --- A soft mode without a dipole adds nothing ---
quiet = dict(AXIAL, k=(0.06, 0.06, -0.02))
w_q, s_q = modes(quiet)
assert w_q[0] < 0.8 * w_q[1] and s_q[0] < 1e-9 * s_q[1]
assert np.isclose(relax(quiet)[0], d_z, rtol=1e-8)

# --- Charge, volume and softness factors ---
volume_factor = MON["V"] / TET["V"]
charge_factor = np.sum(TET["Z"]**2 / MASS) / np.sum(MON["Z"]**2 / MASS)
soft_t = np.sum(s_t / w_t**2) / s_t.sum()
soft_m = np.sum(s_m / w_m**2) / s_m.sum()
soft_factor = soft_t / soft_m
assert np.isclose(volume_factor * charge_factor * soft_factor, d_t / d_m, rtol=1e-8)
assert soft_factor > charge_factor * volume_factor

# --- Exchange one ingredient at a time, in the monoclinic volume ---
d_charge = relax(dict(MON, Z=TET["Z"]))[0]
d_spring = relax(dict(MON, k=TET["k"]))[0]
d_both = relax(dict(MON, Z=TET["Z"], k=TET["k"]))[0]
assert d_spring / d_m > d_charge / d_m > 1
assert d_both / d_charge > d_both / d_spring > 1
scale = np.sqrt(d_t / d_m)
assert np.isclose(relax(dict(MON, Z=scale * MON["Z"]))[0], d_t, rtol=1e-8)

# --- Sensitivity to the soft spring ---
slopes = []
for crystal, u in ((TET, u_t), (MON, u_m)):
    ka, kb, kab = crystal["k"]
    h = 1e-5
    numeric = (relax(dict(crystal, k=(ka + h, kb, kab)))[0]
               - relax(dict(crystal, k=(ka - h, kb, kab)))[0]) / (2 * h)
    formula = -4 * np.pi / crystal["V"] * u[0]**2
    assert np.isclose(numeric, formula, rtol=1e-4)  # O(h^2) difference error
    slopes.append(formula)
step = 0.005
d_t_soft = relax(dict(TET, k=(TET["k"][0] - step,) + TET["k"][1:]))[0]
d_m_soft = relax(dict(MON, k=(MON["k"][0] - step,) + MON["k"][1:]))[0]
assert d_t_soft - d_t > 5 * (d_m_soft - d_m)

eps_t_avg = EPS_EL + (2 * d_t + d_z) / 3
assert eps_t_avg > EPS_EL + d_m

# --- Numbers for the text ---
print(f"T polar optical modes: along x {n_x}, along z {n_z}; M infrared modes {n_mono}")
print(f"Oxygen heights over x-neighbours (sample cell): "
      f"{height.max():.2f} and {height.min():.2f} c")
print("Masses cation, O_A, O_B:", MASS_U, "u")
print(f"Electronic permittivity, all cases: {EPS_EL:.1f}")
for name, crystal in (("T in-plane", TET), ("M average", MON), ("T axial", AXIAL)):
    delta, _, freq, strength = results[name]
    print(f"{name}: charges {crystal['Z']} e, volume {crystal['V']:.0f} bohr^3")
    print(f"  springs kA, kB, kAB: {crystal['k']} Ha/bohr^2")
    for n in range(2):
        if strength[n] > 1e-9 * strength.sum():
            print(f"  mode {freq[n]*HA_TO_CM:.1f} cm^-1, strength share "
                  f"{strength[n]/strength.sum():.3f}, adds {strength[n]/freq[n]**2:.2f}")
    print(f"  root of total strength {np.sqrt(strength.sum())*HA_TO_CM:.0f} cm^-1")
    print(f"  ionic part {delta:.2f}, permittivity {EPS_EL+delta:.2f}")
print(f"Effective frequency <1/w^2>^(-1/2): T in-plane {HA_TO_CM/np.sqrt(soft_t):.1f}, "
      f"M {HA_TO_CM/np.sqrt(soft_m):.1f} cm^-1")
print(f"Ionic ratio T in-plane / M: {d_t/d_m:.3f}")
print(f"  charge factor   {charge_factor:.3f}")
print(f"  volume factor   {volume_factor:.3f}")
print(f"  softness factor {soft_factor:.3f}")
print(f"M ionic part with T charges only: {d_charge:.2f} (x {d_charge/d_m:.3f})")
print(f"M ionic part with T springs only: {d_spring:.2f} (x {d_spring/d_m:.3f})")
print(f"M ionic part with both: {d_both:.2f} (x {d_both/d_m:.3f})")
print(f"Charge scaling needed if charge alone acted: {scale:.3f}, "
      f"cation charge {scale*MON['Z'][0]:.2f} e")
print(f"Slope d(eps)/d(kA): T {slopes[0]:.0f}, M {slopes[1]:.0f} bohr^2/Ha")
print(f"kA lowered by {step} Ha/bohr^2: ionic part T {d_t_soft:.2f}, M {d_m_soft:.2f}")
print(f"Oxygen mass doubled, T in-plane: modes {w_heavy[0]*HA_TO_CM:.1f}, "
      f"{w_heavy[1]*HA_TO_CM:.1f} cm^-1, ionic part {np.sum(s_heavy/w_heavy**2):.2f}")
print(f"Nonpolar soft mode test: {w_q[0]*HA_TO_CM:.1f} cm^-1 nonpolar, "
      f"{w_q[1]*HA_TO_CM:.1f} cm^-1 polar, ionic part {relax(quiet)[0]:.2f}")
print(f"Orientation-averaged permittivity: T {eps_t_avg:.2f}, M {EPS_EL+d_m:.2f}")
print("all good")
```

Running it gives:

```
T polar optical modes: along x 2, along z 1; M infrared modes 15
Oxygen heights over x-neighbours (sample cell): 0.30 and 0.20 c
Masses cation, O_A, O_B: [178.5  16.   16. ] u
Electronic permittivity, all cases: 5.0
T in-plane: charges [ 5.5 -2.5 -3. ] e, volume 220 bohr^3
  springs kA, kB, kAB: (0.01, 0.08, 0.01) Ha/bohr^2
  mode 184.3 cm^-1, strength share 0.494, adds 24.67
  mode 401.3 cm^-1, strength share 0.506, adds 5.32
  root of total strength 1302 cm^-1
  ionic part 29.99, permittivity 34.99
M average: charges [ 5.  -2.4 -2.6] e, volume 230 bohr^3
  springs kA, kB, kAB: (0.05, 0.08, 0.01) Ha/bohr^2
  mode 325.1 cm^-1, strength share 0.588, adds 7.41
  mode 401.6 cm^-1, strength share 0.412, adds 3.40
  root of total strength 1154 cm^-1
  ionic part 10.81, permittivity 15.81
T axial: charges [ 5.  -2.5 -2.5] e, volume 220 bohr^3
  springs kA, kB, kAB: (0.06, 0.06, 0.01) Ha/bohr^2
  mode 341.8 cm^-1, strength share 1.000, adds 11.90
  root of total strength 1179 cm^-1
  ionic part 11.90, permittivity 16.90
Effective frequency <1/w^2>^(-1/2): T in-plane 237.7, M 351.0 cm^-1
Ionic ratio T in-plane / M: 2.774
  charge factor   1.217
  volume factor   1.045
  softness factor 2.180
M ionic part with T charges only: 12.91 (x 1.194)
M ionic part with T springs only: 25.02 (x 2.314)
M ionic part with both: 28.68 (x 2.653)
Charge scaling needed if charge alone acted: 1.665, cation charge 8.33 e
Slope d(eps)/d(kA): T -1285, M -114 bohr^2/Ha
kA lowered by 0.005 Ha/bohr^2: ionic part T 38.73, M 11.43
Oxygen mass doubled, T in-plane: modes 135.5, 292.9 cm^-1, ionic part 29.99
Nonpolar soft mode test: 181.7 cm^-1 nonpolar, 341.8 cm^-1 polar, ionic part 11.90
Orientation-averaged permittivity: T 28.96, M 15.81
all good
```
